# Polarization slope and gradient stiffness at a superlattice interface: test program

```python
"""
RESULT UNDER TEST
In-plane polarization P(z) in a superlattice with layers stacked along z has
the energy per area
    F = integral [ g P'^2/2 + a P^2/2 + b P^4/4 - E P ] dz + lam P(0)^2/2 .
Without interface energy (lam = 0) the minimum has P and g P' continuous, so
the slope P' jumps by the factor g1/g2 at an interface: a kink.
Layer 1 (z<0): ferroelectric, a = -a1. Layer 2 (z>0): paraelectric, a = +a2.
g: gradient stiffness, a and b: Landau coefficients, E: lateral field.

Working units: z in nm, P in C/m^2, F in J/m^2. Hence g is in 1e-9 J m^3/C^2,
a in 1e9 m/F, b in 1e9 J m^5/C^4, E in 1e9 V/m, lam in m^2/F, g P' in V.
The minimizer below is given only the energy, never an interface condition.
"""
import numpy as np
from scipy.constants import epsilon_0, k as k_boltzmann
from scipy.integrate import quad
from scipy.linalg import solveh_banded
from scipy.optimize import minimize_scalar


def relax(z, coeffs, field=0.0, lam=0.0, pinned=None):
    """Newton minimization of the discretized energy, coefficients per element.
    The start lies above the solution; solveh_banded demands a positive
    definite Hessian, so the result is a true local minimum."""
    g, a, b = coeffs
    h = np.diff(z)
    k0 = int(np.argmin(abs(z)))
    P = np.full(len(z), 0.5)
    fixed = np.zeros(len(z), bool)
    for index, value in (pinned or {}).items():
        P[index] = value
        fixed[index] = True
    for _ in range(100):
        flux = g * np.diff(P) / h
        grad = np.zeros(len(z))
        diag = np.zeros(len(z))
        for part, sign in ((slice(None, -1), -1), (slice(1, None), 1)):
            p = P[part]
            grad[part] += sign * flux + h / 2 * (a * p + b * p**3 - field)
            diag[part] += g / h + h / 2 * (a + 3 * b * p**2)
        grad[k0] += lam * P[k0]
        diag[k0] += lam
        off = np.where(fixed[:-1] | fixed[1:], 0.0, -g / h)
        diag[fixed] = 1.0
        grad[fixed] = 0.0
        step = solveh_banded(np.vstack([diag, np.append(off, 0.0)]), -grad,
                             lower=True)
        P = P + step
        if np.max(abs(step)) < 1e-10:
            return P
    raise AssertionError("minimization did not converge")


def energy(z, coeffs, P):
    g, a, b = coeffs
    h = np.diff(z)
    landau = sum(a * p**2 / 2 + b * p**4 / 4 for p in (P[:-1], P[1:])) / 2
    return np.sum(g * np.diff(P)**2 / (2 * h) + h * landau)


def stack(z, layer1, layer2, width=0.0):
    """Element coefficients; the mixing zone has the given total width."""
    mid = (z[1:] + z[:-1]) / 2
    if width > 0:
        share = np.clip(mid / width + 0.5, 0, 1)
    else:
        share = (mid > 0).astype(float)
    return [u + (v - u) * share for u, v in zip(layer1, layer2)]


def side_slopes(z, P, k):
    h = z[1] - z[0]
    left = (3 * P[k] - 4 * P[k - 1] + P[k - 2]) / (2 * h)
    right = (-3 * P[k] + 4 * P[k + 1] - P[k + 2]) / (2 * h)
    return left, right


def close(x, y, rel):
    return abs(x - y) <= rel * abs(y)


# ---- illustrative inputs, not fitted to a material; g1, g2 are assumed ----
P0 = 0.26
eps1, eps2 = 400.0, 2000.0
a1 = 1e-9 / (2 * epsilon_0 * eps1)
a2 = 1e-9 / (epsilon_0 * eps2)
b1, b2 = a1 / P0**2, 3.0
g1, g2 = 0.2, 0.1
layer, cell = 20.0, 0.4
ferro, para = (g1, -a1, b1), (g2, a2, b2)
half = layer / 2
z = np.linspace(-half, half, 4001)
k0 = 2000
sharp = stack(z, ferro, para)


def matched_P(w1, w2):
    """Root of w1 b1 (P0^2-x)^2 = w2 (2 a2 x + b2 x^2), returned as sqrt(x)."""
    A = w1 * b1 - w2 * b2
    B = w1 * b1 * P0**2 + w2 * a2
    C = w1 * b1 * P0**4
    return np.sqrt(C / (B + np.sqrt(B * B - A * C)))


# ---- closed form against direct minimization ----
Pi = matched_P(g1, g2)
s1 = -np.sqrt(b1 / (2 * g1)) * (P0**2 - Pi**2)
s2 = -np.sqrt((a2 * Pi**2 + b2 * Pi**4 / 2) / g2)
P = relax(z, sharp)
n1, n2 = side_slopes(z, P, k0)
assert close(P[k0], Pi, 2e-4)
assert close(n1, s1, 5e-4) and close(n2, s2, 5e-4)
assert close(n2 / n1, g1 / g2, 5e-4)

len1, len2 = np.sqrt(2 * g1 / a1), np.sqrt(g2 / a2)
amp2 = np.sqrt(2 * a2 / b2)
shift1 = len1 * np.arctanh(Pi / P0)
shift2 = len2 * np.arcsinh(amp2 / Pi)
closed = np.empty_like(z)
closed[:k0 + 1] = P0 * np.tanh((shift1 - z[:k0 + 1]) / len1)
closed[k0 + 1:] = amp2 / np.sinh((z[k0 + 1:] + shift2) / len2)
profile_error = np.max(abs(closed - P))
assert profile_error < 2e-4      # finite layer thickness sets this size

# ---- full period: the second interface shows the mirrored kink ----
z_full = np.linspace(-half, 3 * half, 8001)
mid_full = (z_full[1:] + z_full[:-1]) / 2
in_para = (mid_full > 0) & (mid_full < layer)
full = [np.where(in_para, v, u) for u, v in zip(ferro, para)]
P_full = relax(z_full, full)
m1, m2 = side_slopes(z_full, P_full, 6000)
assert np.max(abs(P_full[:4001] - P)) < 1e-7
assert close(m1 / m2, g1 / g2, 5e-4) and m1 > 0

# ---- control: equal stiffness gives no kink though a and b differ ----
P_eq = relax(z, stack(z, ferro, (g1, a2, b2)))
e1, e2 = side_slopes(z, P_eq, k0)
assert close(e2 / e1, 1.0, 5e-4)

# ---- wrong slope matching: not stationary and higher in energy ----
Pw = matched_P(1 / g1, 1 / g2)
P_wrong = relax(z, sharp, pinned={k0: Pw})
w1, w2 = side_slopes(z, P_wrong, k0)
assert close(w2, w1, 1e-3)
F_min = energy(z, sharp, P)
excess = energy(z, sharp, P_wrong) - F_min
d = 1e-3
F_up, F_down = [energy(z, sharp, relax(z, sharp, pinned={k0: Pw + t}))
                for t in (d, -d)]
assert close((F_up - F_down) / (2 * d), g1 * w1 - g2 * w2, 2e-3)


def wall_energy(p):
    one = quad(lambda q: np.sqrt(g1 * b1 / 2) * (P0**2 - q * q), p, P0)[0]
    two = quad(lambda q: q * np.sqrt(g2 * (a2 + b2 * q * q / 2)), 0, p)[0]
    return one + two


W = wall_energy(Pi)
assert close(F_min + half * a1**2 / (4 * b1), W, 1e-3)
assert excess > 0 and close(excess, wall_energy(Pw) - W, 3e-3)
scan = np.linspace(0.01, 0.99, 99) * P0
scan_W = np.array([wall_energy(p) for p in scan])
assert np.all(np.diff(scan_W, 2) > 0)
assert abs(scan[np.argmin(scan_W)] - Pi) < 0.01 * P0

# ---- a jump of P has unbounded cost: best profile across a thin zone ----
jump_cost = {}
for width in (0.1, 0.01):
    zj = np.linspace(-width / 2, width / 2, 201)
    cj = stack(zj, ferro, para)
    Pj = relax(zj, cj, pinned={0: P0, 200: 0.0})
    jump_cost[width] = energy(zj, cj, Pj)
    bound = P0**2 / (width / g1 + width / g2)
    assert close(jump_cost[width], bound, 1e-2)

# ---- interface energy: flux jump, and the value that hides the kink ----
lam_test = 0.05
P_lam = relax(z, sharp, lam=lam_test)
l1, l2 = side_slopes(z, P_lam, k0)
assert close(g2 * l2 - g1 * l1, lam_test * P_lam[k0], 2e-3)
slope_w = np.sqrt(b1 / (2 * g1)) * (P0**2 - Pw**2)
lam_hide = (g1 - g2) * slope_w / Pw
P_hide = relax(z, sharp, lam=lam_hide)
h1, h2 = side_slopes(z, P_hide, k0)
assert close(h2, h1, 2e-3) and close(P_hide[k0], Pw, 1e-3)


# ---- sharp kink survives grid refinement, smeared one does not ----
def largest_turn(points, width):
    zz = np.linspace(-half, half, points)
    pp = relax(zz, stack(zz, ferro, para, width))
    return np.max(abs(np.diff(np.diff(pp) / np.diff(zz))))


turn_sharp = largest_turn(4001, 0) / largest_turn(2001, 0)
turn_smear = largest_turn(4001, 2 * cell) / largest_turn(2001, 2 * cell)
assert close(turn_sharp, 1.0, 0.05) and close(turn_smear, 0.5, 0.05)
P_thin = relax(z, stack(z, ferro, para, 0.05))
for place in (-0.1, 0.1):
    slope_thin = np.interp(place, z, np.gradient(P_thin, z))
    slope_sharp = np.interp(place, z, np.gradient(P, z))
    assert close(slope_thin, slope_sharp, 0.01)

# ---- sizes of neglected effects ----
P_mix = relax(z, stack(z, ferro, para, 2 * cell))
mix1, mix2 = np.interp([-cell, cell], z, np.gradient(P_mix, z))
ref1, ref2 = np.interp([-cell, cell], z, np.gradient(P, z))

z_cell = np.linspace(-half, half, int(round(layer / cell)) + 1)
P_cell = relax(z_cell, stack(z_cell, ferro, para))
kc = len(z_cell) // 2
step1, step2 = P_cell[kc - 1] - P_cell[kc], P_cell[kc] - P_cell[kc + 1]


def shifted(da):
    return relax(z, stack(z, (g1, -a1 + da, b1), (g2, a2 + da, b2)))


curie, heating = 1.5e5, 20.0
P_hot = shifted(1e-9 * heating / (epsilon_0 * curie))
strain_rate, strain = 2e10, 1e-3
P_strain = shifted(-1e-9 * strain_rate * strain)
field_kv_cm = 10.0
P_field = relax(z, sharp, field=field_kv_cm * 1e5 * 1e-9)

flexo, shear = 2.0, 1.2e11       # V and Pa
soft = 1e9 * flexo**2 / shear
slope_si = abs(s2) * 1e9
best = minimize_scalar(lambda e: shear * e * e / 2 - flexo * e * slope_si)
assert close(best.fun, -soft * 1e-9 * slope_si**2 / 2, 1e-6)
P_flexo = relax(z, stack(z, (g1 - soft, -a1, b1), (g2 - soft, a2, b2)))
f1, f2 = side_slopes(z, P_flexo, k0)

T, side = 300.0, 100.0
rms_small = np.sqrt(k_boltzmann * T / (a2 * 1e9 * (len2 * 1e-9)**3))
rms_wide = np.sqrt(k_boltzmann * T / (a2 * 1e9 * len2 * side**2 * 1e-27))

# ---- printed numbers ----
C = 100.0                        # C/m^2 to uC/cm^2
print("INPUTS (illustrative; stiffnesses assumed)")
print(f"layer thickness each {layer:.0f} nm, cell {cell:.1f} nm")
print(f"P0 {C*P0:.1f} uC/cm2; permittivity 1, 2: {eps1:.0f}, {eps2:.0f}")
print(f"a1, a2 = {a1*1e9:.3e}, {a2*1e9:.3e} m/F")
print(f"b1, b2 = {b1*1e9:.3e}, {b2*1e9:.3e} J m5/C4")
print(f"g1, g2 = {g1*1e-9:.1e}, {g2*1e-9:.1e} J m3/C2")
print("MAIN RESULT")
print(f"lengths sqrt(2g1/a1), sqrt(g2/a2) = {len1:.3f}, {len2:.3f} nm")
print(f"profile shifts z1, z2 = {shift1:.3f}, {shift2:.3f} nm")
print(f"sinh amplitude sqrt(2a2/b2) = {C*amp2:.2f} uC/cm2")
print(f"interface P: formula {C*Pi:.3f}, minimizer {C*P[k0]:.3f} uC/cm2")
print(f"slope in 1: formula {C*s1:.3f}, minimizer {C*n1:.3f} uC/cm2/nm")
print(f"slope in 2: formula {C*s2:.3f}, minimizer {C*n2:.3f} uC/cm2/nm")
print(f"slope ratio 2/1, minimizer: {n2/n1:.4f}")
print(f"flux g P' in 1, 2: {1e3*g1*n1:.3f}, {1e3*g2*n2:.3f} mV")
print(f"largest profile error {C*profile_error:.4f} uC/cm2")
print(f"interface-region energy {1e3*W:.3f} mJ/m2")
print(f"slope ratio with equal stiffness {e2/e1:.4f}")
print("WRONG SLOPE MATCHING")
print(f"interface P {C*Pw:.3f} uC/cm2, slope {-C*slope_w:.3f} uC/cm2/nm")
print(f"energy excess {1e3*excess:.4f} mJ/m2 ({100*excess/W:.2f} %)")
print(f"flux mismatch dW/dP {1e3*(g1*w1-g2*w2):.2f} mV")
print("FORCED DROP P0 TO 0 IN A THIN ZONE")
for width, cost in jump_cost.items():
    print(f"width {width:.2f} nm: {1e3*cost:.1f} mJ/m2")
print("INTERFACE ENERGY")
print(f"lambda {lam_test:.3f} m2/F: slope ratio {l2/l1:.3f}")
print(f"lambda that hides the kink {lam_hide:.4f} m2/F")
print(f"same divided by (a1+a2): {lam_hide/(a1+a2):.3f} nm")
print("GRID HALVED: largest slope step changes by factor")
print(f"sharp {turn_sharp:.3f}, smeared {turn_smear:.3f}")
print("NEGLECTED EFFECTS")
print(f"mixing over {2*cell:.1f} nm: interface P {C*P_mix[k0]:.2f} uC/cm2")
print(f" slopes at -/+{cell:.1f} nm {C*mix1:.2f}, {C*mix2:.2f} uC/cm2/nm")
print(f" same places, sharp {C*ref1:.2f}, {C*ref2:.2f} uC/cm2/nm")
print(f"cell chain: interface P {C*P_cell[kc]:.2f} uC/cm2")
print(f" drops per cell {C*step1:.2f}, {C*step2:.2f} uC/cm2")
print(f" ratio of drops {step2/step1:.3f}")
print(f"heating {heating:.0f} K (Curie constant {curie:.1e} K):")
print(f" interface P {C*P_hot[k0]:.2f} uC/cm2")
print(f"tensile strain +{100*strain:.1f} % (da/du -{strain_rate:.0e} m/F):")
print(f" interface P {C*P_strain[k0]:.2f} uC/cm2")
print(f"lateral field {field_kv_cm:.0f} kV/cm: interface P "
      f"{C*P_field[k0]:.2f} uC/cm2")
print(f" P in middle of layer 2: {C*P_field[-1]:.2f} uC/cm2")
print(f"flexocoupling {flexo:.0f} V, shear modulus {shear/1e9:.0f} GPa:")
print(f" g lowered by {soft*1e-9:.2e} J m3/C2, slope ratio {f2/f1:.3f}")
print(f"thermal rms P bound at {T:.0f} K, layer 2:")
print(f" cube of side {len2:.2f} nm: {C*rms_small:.1f} uC/cm2")
print(f" slab {len2:.2f} nm x ({side:.0f} nm)^2: {C*rms_wide:.2f} uC/cm2")
print("all tests passed")
```

Printed output:

```
INPUTS (illustrative; stiffnesses assumed)
layer thickness each 20 nm, cell 0.4 nm
P0 26.0 uC/cm2; permittivity 1, 2: 400, 2000
a1, a2 = 1.412e+08, 5.647e+07 m/F
b1, b2 = 2.088e+09, 3.000e+09 J m5/C4
g1, g2 = 2.0e-10, 1.0e-10 J m3/C2
MAIN RESULT
lengths sqrt(2g1/a1), sqrt(g2/a2) = 1.683, 1.331 nm
profile shifts z1, z2 = 1.343, 1.288 nm
sinh amplitude sqrt(2a2/b2) = 19.40 uC/cm2
interface P: formula 17.233, minimizer 17.233 uC/cm2
slope in 1: formula -8.660, minimizer -8.660 uC/cm2/nm
slope in 2: formula -17.321, minimizer -17.320 uC/cm2/nm
slope ratio 2/1, minimizer: 1.9999
flux g P' in 1, 2: -17.321, -17.320 mV
largest profile error 0.0080 uC/cm2
interface-region energy 2.124 mJ/m2
slope ratio with equal stiffness 1.0000
WRONG SLOPE MATCHING
interface P 12.902 uC/cm2, slope -11.643 uC/cm2/nm
energy excess 0.2626 mJ/m2 (12.36 %)
flux mismatch dW/dP -11.64 mV
FORCED DROP P0 TO 0 IN A THIN ZONE
width 0.10 nm: 45.0 mJ/m2
width 0.01 nm: 450.7 mJ/m2
INTERFACE ENERGY
lambda 0.050 m2/F: slope ratio 1.306
lambda that hides the kink 0.0902 m2/F
same divided by (a1+a2): 0.457 nm
GRID HALVED: largest slope step changes by factor
sharp 1.005, smeared 0.504
NEGLECTED EFFECTS
mixing over 0.8 nm: interface P 16.38 uC/cm2
 slopes at -/+0.4 nm -6.60, -10.84 uC/cm2/nm
 same places, sharp -6.14, -10.44 uC/cm2/nm
cell chain: interface P 16.98 uC/cm2
 drops per cell 3.02, 5.20 uC/cm2
 ratio of drops 1.721
heating 20 K (Curie constant 1.5e+05 K):
 interface P 15.69 uC/cm2
tensile strain +0.1 % (da/du -2e+10 m/F):
 interface P 19.21 uC/cm2
lateral field 10 kV/cm: interface P 17.87 uC/cm2
 P in middle of layer 2: 1.75 uC/cm2
flexocoupling 2 V, shear modulus 120 GPa:
 g lowered by 3.33e-11 J m3/C2, slope ratio 2.500
thermal rms P bound at 300 K, layer 2:
 cube of side 1.33 nm: 17.6 uC/cm2
 slab 1.33 nm x (100 nm)^2: 0.23 uC/cm2
all tests passed
```
